Dear colleague,

You want the electric polarisation of a GaAs sp³ model from its tight-binding eigenvectors. The formula to use depends on where the Bloch phase is placed, so the seven problems below fix that phase first, each with its solution directly behind it.

Conventions. The orbitals |R,a⟩ are orthonormal. R is a lattice vector, a labels the orbital within the cell, and the orbital sits at R + τ_a. The crystal has N cells with periodic boundary conditions, N being large enough for k to be treated as continuous. G is a reciprocal lattice vector, ∇ acts on k, and ⟨…⟩ around a function of k is its average over the Brillouin zone. The elementary charge is e > 0, so an electron carries −e. The Berry connection of a normalised vector c(k) is A = i c†∇c. A dagger denotes the Hermitian conjugate.

PROBLEM 1. The dictionary

Two Bloch sums can be built from the same orbital:

  convention I:  |k,a⟩_I = N^(−1/2) Σ_R exp[ik·(R + τ_a)] |R,a⟩
  convention II: |k,a⟩_II = N^(−1/2) Σ_R exp(ik·R) |R,a⟩

How are the coefficients and the Hamiltonian matrices related?

Solution. The two sums differ by a factor that does not depend on R:

  |k,a⟩_I = exp(ik·τ_a) |k,a⟩_II.

One Bloch state ψ_k has two expansions, Σ_a c_I,a |k,a⟩_I = Σ_a c_II,a |k,a⟩_II. Comparing coefficients gives

  c_II = U c_I, with U(k) = diag[exp(ik·τ_a)].

For the matrix elements, the bra contributes exp(−ik·τ_a) and the ket exp(ik·τ_b), so

  H_I = U† H_II U.

U is unitary. The energies therefore agree, and so do the weights: |c_I,a|² = |c_II,a|², written |c_a|² from here on.

PROBLEM 2. A step by G

What happens to each matrix when k is replaced by k + G?

Solution. Since exp(iG·R) = 1, the sums of convention II do not change, and H_II(k + G) = H_II(k). The factor U does change: U(k + G) = U(k)V, with V = diag[exp(iG·τ_a)]. Inserting this in Problem 1,

  H_I(k + G) = V† U† H_II U V = V† H_I(k) V.

If the phase of ψ is chosen such that ψ at k + G equals ψ at k, then c_II is periodic, while c_I(k + G) = V† c_I(k).

Zinc blende gives an example. Let the cube edge be a, with the assumed value 0.6 nm wherever a number is needed. Put Ga at the origin and As at τ = (a/4)(1,1,1). For G = (2π/a)(−1,1,1) one finds G·τ = π/2. A Ga–As element of H_I is thus multiplied by i, although the energies at k and k + G coincide.

PROBLEM 3. Which vector stands for u_k?

The cell-periodic function is u_k = exp(−ik·r) ψ_k. Take the position operator to be diagonal in the orbitals, r|R,a⟩ = (R + τ_a)|R,a⟩. This premise also sets the dipole element between s and p on one atom to zero. Which coefficients describe u_k?

Solution. On an orbital the operator exp(−ik·r) becomes the number exp[−ik·(R + τ_a)]. That number cancels the phase of convention I:

  |u_k⟩ = N^(−1/2) Σ_R Σ_a c_I,a(k) |R,a⟩.

The coefficients are the same in every cell, as a cell-periodic function requires, and they are those of convention I. Differentiating at fixed orbitals and summing over the N cells gives

  i⟨u_k|∇u_k⟩ = i c_I†∇c_I = A_I.

In the same way, exp(−ik·r) H exp(ik·r) has the matrix H_I in the basis N^(−1/2) Σ_R |R,a⟩. The rule c_I(k + G) = V† c_I(k) is the matrix form of u_(k+G) = exp(−iG·r) u_k.

PROBLEM 4. The two Berry connections

Find A_I − A_II, and decide which connection depends on how atoms are assigned to cells.

Solution. Differentiate c_II = U c_I with the product rule:

  A_II = i c_I† U†(∇U) c_I + i c_I†∇c_I.

Since U†∇U = diag(iτ_a), the first term is i·i Σ_a τ_a|c_a|². Hence

  A_I = A_II + Σ_a τ_a |c_a|².

Now assign orbital a to a different cell, so that τ_a becomes τ_a + L and R becomes R − L, with L a lattice vector. The atom has not moved. R + τ_a is unchanged, and so are c_I and A_I. In convention II the coefficient c_II,a acquires the factor exp(ik·L), and A_II changes by −L|c_a|². The added term changes by +L|c_a|² and restores the balance. A_II thus depends on the bookkeeping, whereas A_I depends on the atomic positions.

Taking the curl, the Berry curvatures differ by Σ_a ∇|c_a|² × τ_a. They agree if the weights do not vary with k.

PROBLEM 5. From the connection to a charge centre

Let c_II(k) be smooth and periodic. Show that the Wannier function of the band in the home cell is centred at ⟨A_I⟩. Then write down the dipole per cell for several filled bands.

Solution. The Wannier function is w = N^(−1/2) Σ_k ψ_k. Its amplitude on |R,a⟩ is

  w_a(R) = ⟨exp(ik·R) c_II,a(k)⟩.

Multiply by R, write R exp(ik·R) = −i∇exp(ik·R), and integrate by parts. The boundary terms cancel because c_II is periodic:

  R w_a(R) = ⟨exp(ik·R) i∇c_II,a⟩.

Parseval's theorem then gives Σ_R,a R|w_a(R)|² = ⟨i c_II†∇c_II⟩ = ⟨A_II⟩. This is the mean cell label. The mean position also contains the places within the cell:

  Σ_R,a (R + τ_a)|w_a(R)|² = ⟨A_II⟩ + Σ_a τ_a⟨|c_a|²⟩ = ⟨A_I⟩.

For several filled bands, take smooth periodic orthonormal vectors c_n that span the filled space at each k, and define S_I = Σ_n ⟨A_I,n⟩. Another such set follows from a periodic unitary matrix W(k). It adds i tr(W†∇W) = −∇ arg det W to the summed connection. Since det W is periodic, arg det W is a periodic function plus k·L with L a lattice vector, so S_I changes by −L. The sum is therefore defined modulo a lattice vector.

With two spins per Wannier function and core charges Z_s e at the atomic positions τ_s, the dipole per cell at zero macroscopic field is

  p = e Σ_s Z_s τ_s − 2e S_I,

and P = p/Ω, with Ω the cell volume. Cores and electrons may be assigned to other cells, so p is defined modulo e times a lattice vector.

PROBLEM 6. The sp³ model at rest

Apply this to a model with the structure and valence of GaAs: one s and three p orbitals on each atom, core charges +3e on Ga and +5e on As, and eight valence electrons per cell. On each atom the s and p levels are taken to be equal. Find S_I, the dipole, and what results if A_II is used by mistake.

Solution. The four bonds leave Ga along

  d_0 = (a/4)(1,1,1),   d_1 = (a/4)(1,−1,−1),
  d_2 = (a/4)(−1,1,−1), d_3 = (a/4)(−1,−1,1).

Replace s and p by four sp³ hybrids on each atom, pointing along the bonds. This rotation is independent of k and mixes orbitals with the same τ_a, so it leaves both connections unchanged. For s and p levels ε_s and ε_p, two hybrids of one atom are coupled by (ε_s − ε_p)/4, which vanishes here.

Measured from their mean, the hybrid levels are +V3 on Ga and −V3 on As. The two hybrids that share a bond are coupled by −V2, and all other couplings are set to zero. The assumed values are V2 = 2 eV and V3 = 1 eV.

Bond j links Ga in cell R to As in cell R + R_j, where R_j = d_j − τ. The Hamiltonian falls into four blocks, in the order Ga, As:

  H_II,j = [ V3, −V2 exp(ik·R_j) ; −V2 exp(−ik·R_j), −V3 ].

In H_I the vector R_j is replaced by d_j. The energies are ±E0 with E0 = √(V2² + V3²). Define the polarity α = V3/E0 and the As weight w = (1 + α)/2. The lower state is

  c_II,j = ( √(1 − w), √w exp(−ik·R_j) ).

The eight electrons fill the four lower states. Their connections are constant in k:

  A_II,j = w R_j,   A_I,j = w d_j.

The difference is wτ, as Problem 4 requires. Each centre lies on its bond, a fraction w of the way from Ga to As. For the assumed parameters α = 0.447 and w = 0.724.

Now sum over the bonds. From Σ_j d_j = 0 and Σ_j R_j = −4τ,

  S_I = 0,   S_II = −4wτ.

The correct dipole is p = 5eτ, modulo e times a lattice vector, whatever the polarity. With S_II in place of S_I one would obtain (5 + 8w)eτ, here 10.8 eτ, a value that moves with V3/V2.

Symmetry exposes the mistake. The operation g: (x,y,z) → (y,−x,−z) about a Ga site maps the crystal onto itself. It maps the filled space onto itself too, so gS must equal S modulo a lattice vector. For S_II,

  (1 − g)S_II = −4w (a/2)(0,1,1),

which is a lattice vector if and only if 4w is an integer. Here 4w = 2.89, so S_II breaks the symmetry of the crystal.

The same argument extends the correct result. Let ε_s − ε_p be switched on continuously while the gap stays open and the symmetry is kept. S_I varies continuously, yet (1 − g)S_I must remain a lattice vector. Since det(1 − g) = 4 is not zero, the permitted values are discrete, and S_I stays at 0 modulo a lattice vector. The dipole 5eτ thus also holds for this model with unequal s and p levels, as long as the gap has stayed open on the way.

PROBLEM 7. Moving the As sublattice

Return to equal s and p levels. Displace all As atoms by a small vector u, with Ga and the lattice vectors fixed. Let V2 depend on the bond length b as V2(b) = V2·(d/b)², an assumed law in which d is the length at rest. V3 and the vanishing couplings stay as they are. Find the polarisation change to first order in u.

Solution. The bonds become d_j + u and the weights become w_j. Problem 5 gives

  p = 5e(τ + u) − 2e Σ_j w_j (d_j + u).

Two effects contribute to the electronic sum. First, the centres ride along with As by the fraction w, which contributes 4wu. Second, the lengths change by u·d_j/d, and charge is transferred along the bonds. The assumed law gives d·dα/db = 2α(1 − α²), hence d·dw/db = α(1 − α²). With this,

  Σ_j δw_j d_j = α(1 − α²) Σ_j (u·d_j)d_j/d² = (4/3) α(1 − α²) u,

because the four bond directions satisfy Σ_j (u·d_j)d_j = (4/3)d²u. Collecting terms, δp = Z*eu with

  Z* = 5 − 8w − (8/3)α(1 − α²) = 1 − 4α − (8/3)α(1 − α²).

For the assumed parameters Z* = −1.74. The As sublattice responds as a negative charge.

Repeat the step with convention II and no correction. The vectors R_j are fixed, so the riding term is lost. The transfer term survives unchanged, because replacing d_j by R_j = d_j − τ subtracts τ Σ_j δw_j, and this vanishes to first order by Σ_j d_j = 0. The outcome is

  Z*_II = 5 − (8/3)α(1 − α²) = 4.05,

which has the opposite sign. The missing −8w is the derivative of −2 Σ_n Σ_a τ_a|c_a|² with respect to the As position at fixed weights.

A rigid shift of both sublattices by u makes the error plain. The cores contribute 8eu. In convention I the four doubly filled centres move along and contribute −8eu, so the total is zero, as it must be for a neutral cell. In convention II the sum Σ_j w_j R_j does not move, and the neutral crystal appears to carry a charge 8e per cell. Because the correct total vanishes, the Ga sublattice has the charge −Z*e.

Finally, the quantity you would measure. The cell volume is Ω = a³/4. For an As displacement of 0.001 nm along [100], the polarisation changes by

  δP = Z*eu/Ω = −0.00517 C/m²

along [100]. This number belongs to the model, since it rests on the assumed V2, V3, a and bond-length law.

For your own code the rule is this. If the matrix carries exp(ik·R), obtain ⟨A_II⟩ from smooth periodic orthonormal vectors that span the filled space, add Σ_a τ_a⟨|c_a|²⟩ for each of them, and sum. If it carries exp[ik·(R + τ_a)], sum ⟨A_I⟩ directly over smooth orthonormal vectors that span the filled space and obey c_I(k + G) = V† c_I(k). Under the premise of a diagonal position operator, both routes give the same polarisation.